# Conductance correlation and escape width in a chaotic cavity, part 1

(Sections cited here and not found follow in the second part.)

## A single speckle

Let a wave enter a cavity and leave it a little at a time. Time is counted in steps, one step being the time in which the wave crosses the cavity and is thoroughly mixed. Energies are measured in units of $\hbar$ divided by the step time, so that $\hbar=1$ and an energy $\varepsilon$ acts as a phase per step. Suppose the mixing spreads the wave evenly over $M$ cells of phase space, $N$ of which open into leads. In each step the wave escapes with probability $p=N/M$. The amplitude in one chosen outgoing channel is

$$s(\varepsilon)=\sum_{n=0}^{\infty}a_n e^{i(n+1)\varepsilon},\qquad \langle a_n^*a_m\rangle=\delta_{nm}\,\frac{(1-p)^n}{M}.$$

The factor $(1-p)^n$ is the probability of surviving $n$ steps, and $1/M$ is the chance of then landing in the chosen cell. In this first model the $a_n$ are taken to be independent complex Gaussian numbers with random phases.

With $y=e^{i\omega}$, the amplitudes at two energies have the correlation

$$\langle s^*(\varepsilon)s(\varepsilon+\omega)\rangle=\frac1M\sum_{n=0}^{\infty}(1-p)^n y^{n+1}=\frac1M\,\frac{y}{1-(1-p)y}.$$

If $p$ and $\omega$ are small, the denominator is $1-(1-p)(1+i\omega)\approx p-i\omega$, and the correlation becomes

$$\langle s^*s'\rangle\approx\frac{1}{M(p-i\omega)}=\frac1N\,\frac{1}{1-i\omega/p}.$$

A prime marks the energy $\varepsilon+\omega$. For Gaussian amplitudes with random phases the average of four factors is the sum over pairings of starred with unstarred factors:

$$\langle|s|^2|s'|^2\rangle-\langle|s|^2\rangle\langle|s'|^2\rangle=|\langle s^*s'\rangle|^2=\frac{1}{N^2}\,\frac{1}{1+(\omega/p)^2}.$$

The intensity correlation is a Lorentzian whose half width at half maximum is the escape probability per step. The $M$ cells carry $M$ energy levels in a phase interval $2\pi$, so the mean level spacing is $\delta=2\pi/M$, and the width is $p=N/M=N\delta/2\pi$.

The conductance is a sum of many such intensities. If $N_1$ channels lie in one lead, $N_2$ in the other, and the $N_1N_2$ intensities were independent, each with the Gaussian variance $1/N^2$, the conductance variance would be $N_1N_2/N^2$. For $N_1=4$ and $N_2=6$ this is $0.24$, whereas the result derived below is $0.058$. The intensities are tied together by conservation of probability, and these weak ties, summed over many pairs, change the variance at leading order. The derivation must therefore control them at two different energies.

## The cavity model

Let $F$ be an $M\times M$ unitary matrix that propagates the cavity state by one step. The $N\times M$ matrix $P$ picks out the first $N$ components, which are coupled to the leads. Define

$$\Pi=P^TP,\qquad R=1-\Pi,\qquad z=e^{i\varepsilon}.$$

Thus $\Pi$ projects on the open components and $R$ on the closed ones.

At the start of a step the state $\varphi$ consists of the incoming amplitudes $c$, placed in the open components, and whatever stayed in the closed components after the previous step. Call the state after a step $\chi$. For a stationary wave of time dependence $e^{-i\varepsilon t}$,

$$\chi=zF\varphi,\qquad \varphi=P^Tc+R\chi .$$

Inserting the first equation in the second gives $(1-zRF)\varphi=P^Tc$. The outgoing amplitudes are $P\chi=S(\varepsilon)c$, so

$$S(\varepsilon)=zPF(1-zRF)^{-1}P^T=\sum_{n=0}^{\infty}z^{n+1}PF(RF)^nP^T. \tag{1}$$

The $n$th term describes waves that remain in the cavity for $n$ further steps before they leave.

The matrix $S$ is unitary. Since $F$ is unitary, $\|\chi\|=\|\varphi\|$. Since open and closed components are orthogonal, $\|\varphi\|^2=\|c\|^2+\|R\chi\|^2$ and $\|\chi\|^2=\|P\chi\|^2+\|R\chi\|^2$. Subtracting gives $\|P\chi\|=\|c\|$.

The matrix $F$ is drawn from the Haar measure of the unitary group, the probability measure that is unchanged by $F\to AF$ and $F\to FA$ for every fixed unitary $A$. This assumption represents complete chaotic mixing within one step. It also represents broken time-reversal symmetry, because $F$ is not required to be symmetric. The series in (1) converges with probability one. It could fail only if $RF$ had an eigenvalue of modulus one, and its eigenvector would have to be an eigenvector of $F$ with no weight in the open components.

Averages of expressions that contain unequal numbers of factors $F$ and $F^\dagger$ vanish, since $F\to e^{i\theta}F$ leaves the measure unchanged. In particular $\langle S\rangle=0$: there is no prompt reflection, which is what ideal coupling means here.

Closing the cavity gives $F\psi=e^{-i\varepsilon}\psi$, hence $M$ levels in $2\pi$ and again $\delta=2\pi/M$.

## What the escape width measures

The name escape width will be used for $\Gamma=N/M=N\delta/2\pi$. It is the inverse of the mean dwell time, as an identity for the stored probability shows. Because $FF^\dagger=1$ and $R^2=R$,

$$1=\Pi+R=\Pi+RF\,F^\dagger R.$$

Replacing the unit matrix between $F$ and $F^\dagger$ by this same expression, again and again, gives

$$1=\sum_{k=0}^{n-1}(RF)^k\Pi(F^\dagger R)^k+(RF)^n(F^\dagger R)^n .$$

The last term vanishes for $n\to\infty$, because all eigenvalues of $RF$ have modulus below one.

Now send one unit of probability per step into each of the $N$ channels in turn. The stored state is $\varphi=\sum_n z^n(RF)^nP^Tc$. Averaging $\|\varphi\|^2$ over $\varepsilon$ removes products of different powers of $z$. Summed over the incoming channels, the stored probability is

$$\sum_{n=0}^{\infty}\mathrm{tr}\,(RF)^n\Pi(F^\dagger R)^n=\mathrm{tr}\,1=M.$$

Stored probability divided by incoming probability per step is the mean time spent inside. It equals $M/N$ steps, or $1/\Gamma$, for each $F$ of this kind. Wide leads shorten the stay. A large cavity, with its dense levels, prolongs it.

This is a statement about a time delay, and $\Gamma$ should not be read as the mean width of the resonances. The second half returns to the difference.

## A symmetry shared by all energies

Let $U$ and $V$ be unitary $N\times N$ matrices, and extend them by the unit matrix on the closed components:

$$\hat U=\begin{pmatrix}U&0\\0&1\end{pmatrix},\qquad \hat V=\begin{pmatrix}V&0\\0&1\end{pmatrix}.$$

Replace $F$ by $\hat UF\hat V$ in (1). At the left end $P\hat U=UP$, and at the right end $\hat VP^T=P^TV$. Between neighbouring factors $F$ one finds $\hat VR\hat U=R$, since both extensions act as the unit matrix where $R$ is nonzero. Every term of the series therefore acquires $U$ on the left and $V$ on the right:

$$S(\varepsilon)\to US(\varepsilon)V\quad\text{with the same } U,V \text{ for all }\varepsilon. \tag{2}$$

The Haar measure does not change under this replacement. Hence the pair $(S,S')$, with $S=S(\varepsilon)$ and $S'=S(\varepsilon+\omega)$, has the same joint distribution as $(USV,US'V)$.

## Unitarity fixes the pattern of covariances

Let $S_{ba}$ be the amplitude from channel $a$ to channel $b$. Permutation matrices are special cases of $U$ and $V$. The covariance of two transition probabilities can therefore depend on the channels through two questions alone: whether the outgoing channels coincide and whether the incoming ones do. The general form is

$$\mathrm{Cov}(|S_{ba}|^2,|S'_{dc}|^2)=A\,\delta_{bd}\delta_{ac}+B\,\delta_{bd}+\tilde B\,\delta_{ac}+C,$$

with four functions of $\omega$.

Unitarity says that $\sum_a|S_{ba}|^2=1$, a number that does not fluctuate. Summing the covariance over $a$ must give zero:

$$(A+NB)\,\delta_{bd}+\tilde B+NC=0 .$$

For $N\ge2$ both $b=d$ and $b\ne d$ occur, so $B=-A/N$ and $\tilde B=-NC$. Summing over $b$ instead gives $\tilde B=-A/N$ in the same way. Then $C=A/N^2$, and the four terms combine into a product:

$$\mathrm{Cov}(|S_{ba}|^2,|S'_{dc}|^2)=A(\omega)\left(\delta_{bd}-\frac1N\right)\left(\delta_{ac}-\frac1N\right). \tag{3}$$

Let lead 1 contain $N_1$ channels and lead 2 contain $N_2=N-N_1$. The conductance per spin, in units of $e^2/h$, is

$$g=\sum_{a\in1}\sum_{b\in2}|S_{ba}|^2 .$$

By the symmetry $\langle|S_{ba}|^2\rangle=1/N$, so $\langle g\rangle=N_1N_2/N$. For the covariance, the sum over $a$ and $c$ in lead 1 is

$$\sum_{a,c\in1}\left(\delta_{ac}-\frac1N\right)=N_1-\frac{N_1^2}{N}=\frac{N_1N_2}{N}.$$

The sum over $b$ and $d$ in lead 2 gives $N_2-N_2^2/N$, which is the same number. Therefore

$$\mathrm{Cov}(g,g')=A(\omega)\left(\frac{N_1N_2}{N}\right)^2. \tag{4}$$

The terms $B$, $\tilde B$ and $C$ are smaller than $A$ by powers of $N$, but they occur in correspondingly more pairs. This is why the independent estimate of the opening failed. The way the channels are divided between the leads affects the size of the correlation and leaves its shape in $\omega$ alone.

## The remaining function is a trace

It remains to find $A$. Define the unitary matrix $K=S^\dagger S'$, so that $S'=SK$. Use (2) with $U$ and $V$ drawn independently from the Haar measure. Writing $Q=USV$,

$$US'V=USKV=(USV)(V^\dagger KV)=QL_V,\qquad L_V=V^\dagger KV .$$

For any fixed $F$ and $V$, the matrix $Q$ is Haar distributed, because $U$ is. It is thus independent of $L_V$. The pair $(S,S')$ may be replaced by $(Q,QL_V)$ in every average.

The rows of $Q$ and the columns of $V$ are random unit vectors in $N$ complex dimensions, and their fourth moments are needed. Let $x_i$ be independent complex Gaussian numbers with $\langle|x_i|^2\rangle=1$, and write $x=rw$, with length $r$ and unit vector $w$. Length and direction are independent. Pairing gives $\langle x_ix_jx_k^*x_l^*\rangle=\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}$. Setting $k=i$, $l=j$ and summing gives $\langle r^4\rangle=N^2+N$. Hence

$$\langle w_iw_jw_k^*w_l^*\rangle=\frac{\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}}{N(N+1)}. \tag{5}$$

Take the same pair of channels at both energies. If $w$ is row $b$ of $Q$, the two probabilities are $|w_a|^2$ and $|\sum_ew_e(L_V)_{ea}|^2$. From (5), $\langle|w_a|^2w_ew_f^*\rangle=\delta_{ef}(1+\delta_{ea})/[N(N+1)]$. The average over $Q$ is therefore

$$\langle|S_{ba}|^2|S'_{ba}|^2\rangle=\frac{\left\langle\sum_e|(L_V)_{ea}|^2+|(L_V)_{aa}|^2\right\rangle}{N(N+1)}=\frac{1+\langle|(L_V)_{aa}|^2\rangle}{N(N+1)},$$

because a column of the unitary matrix $L_V$ has unit length.

With $v$ denoting column $a$ of $V$, the diagonal element is $(L_V)_{aa}=v^\dagger Kv$. Applying (5) to $v$,

$$\langle|v^\dagger Kv|^2\rangle_V=\sum_{ijkl}K_{ij}K_{kl}^*\langle v_i^*v_jv_kv_l^*\rangle=\frac{|\mathrm{tr}K|^2+\mathrm{tr}KK^\dagger}{N(N+1)}=\frac{|\mathrm{tr}K|^2+N}{N(N+1)} .$$

Define

$$\tau(\omega)=\langle|\mathrm{tr}\,S^\dagger(\varepsilon)S(\varepsilon+\omega)|^2\rangle .$$

Subtracting the product of the means, $1/N^2$, gives the covariance for coinciding channels:

$$\frac{N(N+1)+\tau+N-(N+1)^2}{N^2(N+1)^2}=\frac{\tau-1}{N^2(N+1)^2}.$$

According to (3) it also equals $A(1-1/N)^2=A(N-1)^2/N^2$. Solving for $A$,

$$A=\frac{\tau-1}{(N^2-1)^2},\qquad \mathrm{Cov}(g,g')=\left(\frac{N_1N_2}{N}\right)^2\frac{\tau(\omega)-1}{(N^2-1)^2}. \tag{6}$$

No large-$N$ approximation has been made. Equation (6) holds in this model for every $N\ge2$.

Two limits make it plausible. At $\omega=0$ the trace is $N$, so $\tau=N^2$ and the variance is $(N_1N_2)^2/[N^2(N^2-1)]$. If $S$ and $S'$ were independent, $K$ would be Haar distributed with $\langle K_{ii}K_{jj}^*\rangle=\delta_{ij}/N$. Then $\tau=1$ and the correlation vanishes. The energy dependence of the conductance has been reduced to one question: how fast does the scattering matrix lose its overlap with itself?

# Second half: the Lorentzian and the Hamiltonian approach

## Symbols and results carried over

A random unitary $F$ of size $M$ propagates the cavity by one step. $\Pi$ projects on its $N=N_1+N_2$ open components and $R=1-\Pi$ on the rest. The escape probability per step is $p=N/M$, the level spacing is $\delta=2\pi/M$, and the escape width is $\Gamma=p=N\delta/2\pi$. The scattering matrix is $S=zPF(1-zRF)^{-1}P^T$ with $z=e^{i\varepsilon}$ and $\Pi=P^TP$. A prime marks the energy $\varepsilon+\omega$. The conductance covariance follows from $\tau=\langle|\mathrm{tr}S^\dagger S'|^2\rangle$ through (6). Two things are missing: the mean of this trace, and a proof that its fluctuations are negligible at large $N$.

For the cavity model with any $N\ge2$, the conductance covariance has been reduced exactly to the single function $\tau(\omega)$. What remains is to evaluate $\tau(\omega)$ at large $N$, derive the Lorentzian from it, and compare the result with the Hamiltonian approach and with simulations.
